# Angular amplification of X-ray energy flow in symmetric-Laue silicon 220: verification in Python

```python
"""Angular amplification of the internal energy flow, symmetric Laue case.

Result under test: a tilt delta of the incident plane wave from the Bragg
angle theta turns the energy flow of each Bloch wave so that
    tan(Delta) = +/- tan(theta) * eta / sqrt(1 + eta^2),
    eta = delta * sin(2 theta) / (C |chi_h|),
with central slope A = 2 sin(theta)^2 / (C |chi_h|), near 35000 for Si 220.
chi_h: Fourier coefficient of the susceptibility; C = 1 (sigma polarization)
or |cos(2 theta)| (pi). Lengths in angstrom, angles in radian.
x is along the reciprocal vector h, z along the inward surface normal.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eig, toeplitz
from pyscf import gto, scf, dft

# ---------------------------------------------------------------- inputs
wavelength = 0.709
a_lat = const.value("lattice parameter of silicon") * 1e10
r_e = const.value("classical electron radius") * 1e10
bohr = const.value("Bohr radius") * 1e10
B_thermal = 0.5          # angstrom^2, rough room-temperature value
mu_abs = 1.5e-7          # 1/angstrom, rough linear absorption coefficient
line_width = 6.0         # eV, rough width of a characteristic line
expansion = 2.6e-6       # 1/K, rough linear thermal expansion
thickness = 2.0e7        # angstrom
eta_beam = 0.3           # tilt of the finite beam in half-widths
eta_spread = 0.05        # rms angular spread of that beam in half-widths

volume = a_lat**3
d_220 = a_lat / np.sqrt(8.0)
theta = np.arcsin(wavelength / (2 * d_220))
photon_energy = const.h * const.c / (wavelength * 1e-10) / const.e

# ---------------------------------------------- atomic form factors
mol = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
grid = dft.gen_grid.Grids(mol)
grid.level = 5
grid.build()
orbitals = mol.eval_gto("GTOval_sph", grid.coords)
radius = np.linalg.norm(grid.coords, axis=1)


def weighted_density(mean_field):
    """Electron density times quadrature weight at every grid point."""
    dm = np.asarray(mean_field.make_rdm1())
    dm = dm[0] + dm[1]
    return np.sum((orbitals @ dm) * orbitals, axis=1) * grid.weights


def form_factor(charge, q):
    """Spherically averaged form factor; q in 1/bohr."""
    return np.sum(charge * np.sinc(q * radius / np.pi))


hf = scf.UHF(mol).newton()
hf.kernel()
assert hf.converged
pbe = dft.UKS(mol)
pbe.xc = "pbe"
pbe = pbe.newton()
pbe.kernel()
assert pbe.converged
charge_hf, charge_pbe = weighted_density(hf), weighted_density(pbe)
q_220 = 2 * np.pi / d_220 * bohr
f_220 = form_factor(charge_hf, q_220)
f_440 = form_factor(charge_hf, 2 * q_220)
f_220_pbe = form_factor(charge_pbe, q_220)
assert abs(charge_hf.sum() - 14) < 1e-3
# plane-wave averages over three orthogonal directions remove the l = 2 part
f_direct = np.mean([np.sum(charge_hf * np.cos(q_220 * grid.coords[:, i]))
                    for i in range(3)])
assert abs(f_direct / f_220 - 1) < 2e-3

# ---------------------------------------------- structure factors
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
atoms = np.vstack([fcc, fcc + 0.25])


def geometric_sum(hkl):
    return np.sum(np.exp(2j * np.pi * atoms @ np.array(hkl)))


assert abs(geometric_sum((2, 2, 0)) - 8) < 1e-9
assert abs(geometric_sum((4, 4, 0)) - 8) < 1e-9
thermal = np.exp(-B_thermal / (4 * d_220**2))
F_static = geometric_sum((2, 2, 0)).real * f_220
F_warm = F_static * thermal
F_440 = geometric_sum((4, 4, 0)).real * f_440 * thermal**4
to_chi = -r_e * wavelength**2 / (np.pi * volume)
chi = to_chi * np.array([8 * 14.0, F_warm, F_440])
chi_h = abs(chi[1])
half_width = chi_h / np.sin(2 * theta)

# ---------------------------------------------- derived formulas
A_sigma = 2 * np.sin(theta)**2 / chi_h
A_pi = A_sigma / abs(np.cos(2 * theta))
A_static = A_sigma * thermal
A_pbe = A_sigma * f_220 / f_220_pbe
c_au = 1 / const.fine_structure
A_atomic_units = (q_220**2 * c_au**2 * (volume / bohr**3)
                  / (8 * np.pi * F_warm))
assert abs(A_atomic_units / A_sigma - 1) < 1e-6


# ---------------------------------------------- many-beam Bloch solution
def bloch_flow(tilt, chis, lam=wavelength, stretch=1.0, pol="sigma"):
    """tan(flow angle) and k_z/K of the two Bloch waves near the Bragg
    condition, from Maxwell's equations with six beams; the second entry
    is the wave with the larger k_z. Wavevectors in units of K."""
    bragg = np.arcsin(lam / (2 * d_220))
    kx = -np.sin(bragg + tilt) + np.arange(-2, 4) * lam / (d_220 * stretch)
    column = np.concatenate([chis, np.zeros(3)])
    eps = np.eye(6) + toeplitz(column, column)
    if pol == "sigma":
        left, right = eps - np.diag(kx**2), np.eye(6)
    else:
        right = np.linalg.inv(eps)
        left = np.eye(6) - kx[:, None] * right * kx[None, :]
    values, vectors = eig(left, right)
    tangents, kzs = [], []
    for j in np.argsort(values.real)[-2:]:
        v, kz = vectors[:, j], np.sqrt(values[j] + 0j)
        flux_x = np.real(v.conj() @ right @ (kx * v))
        flux_z = np.real(kz * (v.conj() @ right @ v))
        tangents.append(flux_x / flux_z)
        kzs.append(kz)
    return np.array(tangents), np.array(kzs)


def flow_slope(tilt, chis, **options):
    step = 1e-3 * half_width
    upper = bloch_flow(tilt + step, chis, **options)[0]
    lower = bloch_flow(tilt - step, chis, **options)[0]
    return (upper - lower) / (2 * step)


slope = flow_slope(0.0, chi)
assert abs(slope[1] / (A_sigma - 1) - 1) < 2e-4
assert abs(slope[0] / (-A_sigma - 1) - 1) < 2e-4
slope_pi = flow_slope(0.0, chi, pol="pi")
assert np.allclose(np.abs(slope_pi), A_pi, rtol=5e-4)
assert slope_pi[0] * slope_pi[1] < 0

# whole curve, not only its centre
for eta in (-2.0, -0.5, 0.3, 1.0, 3.0):
    expected = np.tan(theta) * eta / np.sqrt(1 + eta**2)
    found = bloch_flow(eta * half_width, chi)[0]
    assert np.allclose(found, [-expected, expected], rtol=2e-3)

# tilt at which the amplification has dropped by a tenth
eta_tenth = np.sqrt(0.9**(-2 / 3) - 1)
slope_tenth = flow_slope(eta_tenth * half_width, chi)[1]
assert abs(slope_tenth / A_sigma - 0.9) < 1e-3

# energy flow is normal to the dispersion surface
tilt0, dt = 0.3 * half_width, 0.01 * half_width
kz_plus = bloch_flow(tilt0 + dt, chi)[1].real
kz_minus = bloch_flow(tilt0 - dt, chi)[1].real
dkx = -(np.sin(theta + tilt0 + dt) - np.sin(theta + tilt0 - dt))
normal = -(kz_plus - kz_minus) / dkx
assert np.allclose(normal, bloch_flow(tilt0, chi)[0], rtol=1e-3)

# the wavelength cancels for sigma polarization
other_wavelength = 0.5
slope_other = flow_slope(0.0, chi * (other_wavelength / wavelength)**2,
                         lam=other_wavelength)[1]
assert abs(slope_other / slope[1] - 1) < 2e-4

# ---------------------------------------------- finite beam in real space
# Forward and diffracted amplitudes move along their own directions and
# exchange amplitude; no Bloch waves are used.
coupling = np.pi * chi_h / (wavelength * np.cos(theta))
n_steps, n_cells = 3000, 8192
dz = thickness / n_steps
dx = np.tan(theta) * dz
x = (np.arange(n_cells) - n_cells // 2) * dx
beam_rms = np.tan(theta) / (2 * coupling * eta_spread)
beam_tilt = eta_beam * half_width
q_beam = 2 * np.pi / wavelength * np.cos(theta) * beam_tilt
forward = np.exp(-x**2 / (4 * beam_rms**2) - 1j * q_beam * x)
diffracted = np.zeros_like(forward)
cos_half = np.cos(coupling * dz / 2)
sin_half = -1j * np.sin(coupling * dz / 2)
for _ in range(n_steps):
    forward, diffracted = (cos_half * forward + sin_half * diffracted,
                           cos_half * diffracted + sin_half * forward)
    forward, diffracted = np.roll(forward, -1), np.roll(diffracted, 1)
    forward, diffracted = (cos_half * forward + sin_half * diffracted,
                           cos_half * diffracted + sin_half * forward)
intensity = np.abs(forward)**2 + np.abs(diffracted)**2
right_side, left_side = x > 0, x < 0
spot_right = np.average(x[right_side], weights=intensity[right_side])
spot_left = np.average(x[left_side], weights=intensity[left_side])
shift_beam = (spot_right - spot_left) / 2
tan_beam = np.tan(theta) * eta_beam / np.sqrt(1 + eta_beam**2)
shift_formula = thickness * tan_beam
assert abs(shift_beam / shift_formula - 1) < 0.02

# ---------------------------------------------- neglected effects
chi0_imag = mu_abs * wavelength / (2 * np.pi)
chi_absorbing = chi + 1j * chi0_imag * np.array([1, thermal, thermal**4])
slope_absorbing = flow_slope(0.0, chi_absorbing)
absorption_change = np.max(np.abs(slope_absorbing / slope - 1))
kz_imag = bloch_flow(0.0, chi_absorbing)[1].imag
exponent = 4 * np.pi / wavelength * kz_imag * thickness
exponent_formula = (mu_abs * thickness / np.cos(theta)
                    * np.array([1 + thermal, 1 - thermal]))
assert np.allclose(exponent, exponent_formula, rtol=1e-2)
survival = np.exp(-exponent)

theta_shifted = np.arcsin(np.sin(theta) * photon_energy
                          / (photon_energy + line_width))
bragg_shift = theta - theta_shifted

flow_warmed = bloch_flow(0.0, chi, stretch=1 + expansion)[0][1]
tilt_warmed = np.tan(theta) * expansion
eta_warmed = tilt_warmed / half_width
flow_warmed_formula = A_sigma * tilt_warmed / np.sqrt(1 + eta_warmed**2)
assert abs(flow_warmed / flow_warmed_formula - 1) < 2e-3

# the claim itself, read as a figure good to about five per cent
for value in (A_sigma, A_static, A_pbe):
    assert abs(value / 35000 - 1) < 0.05

# ---------------------------------------------- output
print(f"wavelength: {wavelength:.3f} angstrom")
print(f"photon energy: {photon_energy:.0f} eV")
print(f"lattice parameter: {a_lat:.4f} angstrom")
print(f"220 plane spacing: {d_220:.4f} angstrom")
print(f"cell volume: {volume:.2f} angstrom^3")
print(f"Bragg angle: {np.degrees(theta):.3f} degree")
print(f"tan(Bragg angle): {np.tan(theta):.4f}")
print(f"sin^2(Bragg angle): {np.sin(theta)**2:.5f}")
print(f"form factor 220, Hartree-Fock atom: {f_220:.3f} electrons")
print(f"form factor 220, PBE atom: {f_220_pbe:.3f} electrons")
print(f"thermal B (rough input): {B_thermal:.1f} angstrom^2")
print(f"thermal amplitude factor: {thermal:.4f}")
print(f"structure factor, static: {F_static:.2f} electrons")
print(f"structure factor, warm: {F_warm:.2f} electrons")
print(f"|chi_h|, warm: {chi_h:.4e}")
print(f"half-width (eta = 1): {half_width*1e6:.3f} microradian")
print(f"pendelloesung period: {np.pi/coupling:.4e} angstrom")
print(f"amplification, sigma, warm: {A_sigma:.0f}")
print(f"amplification, sigma, static lattice: {A_static:.0f}")
print(f"amplification, sigma, warm, PBE atom: {A_pbe:.0f}")
print(f"amplification, pi, warm: {A_pi:.0f}")
print(f"six-beam slope, larger k_z: {slope[1]:.1f}")
print(f"six-beam slope, smaller k_z: {slope[0]:.1f}")
print(f"six-beam slope at {other_wavelength} angstrom: {slope_other:.1f}")
print(f"eta where slope is down by a tenth: {eta_tenth:.3f}")
print(f"that tilt: {eta_tenth*half_width*1e6:.3f} microradian")
print(f"plate thickness: {thickness:.1e} angstrom")
print(f"thickness, converted: {thickness*1e-7:.1f} mm")
print(f"finite-beam tilt in half-widths: {eta_beam:.2f}")
print(f"finite-beam tilt: {beam_tilt*1e6:.3f} microradian")
print(f"finite-beam rms angular spread in half-widths: {eta_spread:.2f}")
print(f"finite-beam rms width at entry: {beam_rms:.3e} angstrom")
print(f"flow angle at that tilt: {np.degrees(np.arctan(tan_beam)):.3f} degree")
print(f"spot displacement, formula: {shift_formula:.4e} angstrom")
print(f"half the spot separation, propagated beam: {shift_beam:.4e} angstrom")
print(f"half the spot separation, converted: {shift_beam*1e-7:.4f} mm")
print(f"tan(flow)/tilt from the beam: {shift_beam/thickness/beam_tilt:.0f}")
print(f"absorption coefficient (rough input): {mu_abs:.1e} 1/angstrom")
print(f"relative slope change by absorption: {absorption_change:.1e}")
print(f"intensity left at Bragg angle, larger k_z wave: {survival[1]:.3f}")
print(f"intensity left at Bragg angle, smaller k_z wave: {survival[0]:.2e}")
print(f"source line width (rough input): {line_width:.0f} eV")
print(f"Bragg shift over line width: {bragg_shift*1e6:.1f} microradian")
print(f"thermal expansion (rough input): {expansion:.1e} 1/K")
print(f"Bragg shift for 1 K: {tilt_warmed*1e6:.3f} microradian")
print(f"flow turn for 1 K: {np.degrees(np.arctan(flow_warmed)):.3f} degree")
print("no test failed")
```

Running it gives:

```
wavelength: 0.709 angstrom
photon energy: 17487 eV
lattice parameter: 5.4310 angstrom
220 plane spacing: 1.9202 angstrom
cell volume: 160.19 angstrom^3
Bragg angle: 10.639 degree
tan(Bragg angle): 0.1878
sin^2(Bragg angle): 0.03408
form factor 220, Hartree-Fock atom: 8.705 electrons
form factor 220, PBE atom: 8.712 electrons
thermal B (rough input): 0.5 angstrom^2
thermal amplitude factor: 0.9667
structure factor, static: 69.64 electrons
structure factor, warm: 67.32 electrons
|chi_h|, warm: 1.8949e-06
half-width (eta = 1): 5.222 microradian
pendelloesung period: 3.6774e+05 angstrom
amplification, sigma, warm: 35976
amplification, sigma, static lattice: 34776
amplification, sigma, warm, PBE atom: 35947
amplification, pi, warm: 38608
six-beam slope, larger k_z: 35975.0
six-beam slope, smaller k_z: -35977.1
six-beam slope at 0.5 angstrom: 35975.0
eta where slope is down by a tenth: 0.270
that tilt: 1.409 microradian
plate thickness: 2.0e+07 angstrom
thickness, converted: 2.0 mm
finite-beam tilt in half-widths: 0.30
finite-beam tilt: 1.566 microradian
finite-beam rms angular spread in half-widths: 0.05
finite-beam rms width at entry: 2.199e+05 angstrom
flow angle at that tilt: 3.090 degree
spot displacement, formula: 1.0796e+06 angstrom
half the spot separation, propagated beam: 1.0728e+06 angstrom
half the spot separation, converted: 0.1073 mm
tan(flow)/tilt from the beam: 34243
absorption coefficient (rough input): 1.5e-07 1/angstrom
relative slope change by absorption: 7.5e-05
intensity left at Bragg angle, larger k_z wave: 0.903
intensity left at Bragg angle, smaller k_z wave: 2.47e-03
source line width (rough input): 6 eV
Bragg shift over line width: 64.4 microradian
thermal expansion (rough input): 2.6e-06 1/K
Bragg shift for 1 K: 0.488 microradian
flow turn for 1 K: 1.002 degree
no test failed
```
